# Reflection selection rule for flexural phonons in monolayer graphene

## Statement and conventions

Let the atoms of a graphene sheet rest at positions $\mathbf R_\ell=(X_\ell,Y_\ell,0)$, where $\ell$ labels every atom. The displacement of atom $\ell$ has components $u_{\ell\alpha}$ with $\alpha=x,y,z$, and $z$ is normal to the sheet. The nuclei move on the potential energy surface $V(\{u\})$, which is the lowest electronic energy at fixed nuclei plus the repulsion between nuclei. The flat configuration is a stationary point of $V$ and is harmonically stable. Periodic boundary conditions in the plane enclose $N$ cells.

The sheet is isolated: no substrate, adsorbate or perpendicular field acts on it. The electronic Hamiltonian then keeps its form when nuclei and electrons are reflected together through the plane $z=0$, so its lowest eigenvalue is the same for a nuclear configuration and for its mirror image:

$$V(\{u_x,u_y,-u_z\})=V(\{u_x,u_y,u_z\}).\tag{1}$$

Two atoms per cell give six phonon branches. Both derivations below show that four of them (LA, TA, LO, TO) move in the plane and two (ZA, ZO) move along $z$. The latter are called flexural. The labels L and T serve as names of in-plane branches, whatever the direction of the wave vector.

A process removes $r$ flexural phonons and creates $c$ flexural phonons. The selection rule reads

$$r+c\ \text{ is even.}\tag{2}$$

A process that satisfies (2) is called allowed. Energy and quasi-momentum conservation are separate conditions on it.

| Process | $r$ | $c$ | $r+c$ | Reflection |
|---|---|---|---|---|
| ZA + ZA → LA or TA | 2 | 0 | 2 | allowed |
| ZA + LA → ZA | 1 | 1 | 2 | allowed |
| ZA + ZO → LA | 2 | 0 | 2 | allowed |
| ZA + ZA → ZA | 2 | 1 | 3 | forbidden |
| ZA + LA → TA | 1 | 0 | 1 | forbidden |
| ZA + ZA → ZA + ZA | 2 | 2 | 4 | allowed |
| ZA + ZA → ZA + LA | 2 | 1 | 3 | forbidden |

## First derivation: force constants and perturbation theory

### Force constants with an odd number of $z$ indices

Expand the potential about the flat sheet:

$$V=V_0+\sum_{n\ge 2}\frac1{n!}\sum_{\ell_1\alpha_1\ldots\ell_n\alpha_n}\Phi_{\alpha_1\ldots\alpha_n}(\ell_1\ldots\ell_n)\,u_{\ell_1\alpha_1}\cdots u_{\ell_n\alpha_n}.\tag{3}$$

The coefficients are the partial derivatives of $V$ at $u=0$. Let $m$ of the indices $\alpha_1,\ldots,\alpha_n$ equal $z$. Differentiating the left side of (1) brings out one factor $-1$ for each derivative with respect to a $z$ displacement. At $u=0$ both sides are evaluated at the same point, so

$$\Phi_{\alpha_1\ldots\alpha_n}=(-1)^m\,\Phi_{\alpha_1\ldots\alpha_n}.\tag{4}$$

Every force constant with odd $m$ therefore vanishes, for any choice of the atoms $\ell_1,\ldots,\ell_n$.

A single harmonic bond of length $a$ and stiffness $K$ shows the pattern. Let its ends be displaced relative to each other by $s$ along the bond and by $w$ along $z$:

$$V_b=\frac K2\left[\sqrt{(a+s)^2+w^2}-a\right]^2 .$$

At $s=w=0$ its derivatives are

$$\partial_w^3V_b=0,\qquad \partial_s^2\partial_wV_b=0,\qquad \partial_s\partial_w^2V_b=\frac Ka,\qquad \partial_w^4V_b=\frac{3K}{a^2}.$$

The first two have an odd number of $z$ indices and vanish. The last two have an even number and survive.

### From force constants to phonon couplings

For $n=2$, equation (4) gives $\Phi_{xz}=\Phi_{yz}=0$. The dynamical matrix splits into an in-plane block and a $z$ block. With two atoms per cell these blocks have dimensions 4 and 2, which gives the four in-plane and two flexural branches. A flexural polarization vector has $z$ components alone, and an in-plane one has none.

Write $\nu=(\mathbf q,j)$ for wave vector and branch, $-\nu=(-\mathbf q,j)$, and $A_\nu=a_\nu+a^\dagger_{-\nu}$. With equal atomic masses $M$,

$$u_{\ell\alpha}=\sum_\nu b^\nu_{\ell\alpha}A_\nu,\qquad b^\nu_{\ell\alpha}=\sqrt{\frac{\hbar}{2NM\omega_\nu}}\;e^\nu_{\kappa\alpha}\,e^{i\mathbf q\cdot\mathbf R_\ell},\tag{5}$$

where $\kappa$ is the sublattice of atom $\ell$ and $e^\nu$ the normalized polarization vector. The uniform translations, which have zero frequency, are left out of the sum. Inserting (5) in the term of order $n$ gives

$$H_n=\frac1{n!}\sum_{\nu_1\ldots\nu_n}V_n(\nu_1\ldots\nu_n)A_{\nu_1}\cdots A_{\nu_n},$$

$$V_n(\nu_1\ldots\nu_n)=\sum_{\ell_1\alpha_1\ldots\ell_n\alpha_n}\Phi_{\alpha_1\ldots\alpha_n}(\ell_1\ldots\ell_n)\,b^{\nu_1}_{\ell_1\alpha_1}\cdots b^{\nu_n}_{\ell_n\alpha_n}.\tag{6}$$

If $m$ of the modes are flexural, each nonzero term of the sum has $m$ indices equal to $z$. By (4), $V_n=0$ for odd $m$. Every surviving product $A_{\nu_1}\cdots A_{\nu_n}$ thus contains an even number of flexural factors.

### Transition amplitudes

Let $N_F$ be the total number of flexural phonons. One flexural factor $A_\nu$ changes $N_F$ by $+1$ or $-1$, and an in-plane factor leaves it unchanged. An even number of flexural factors therefore changes $N_F$ by an even integer. In Fermi's golden rule the matrix element $\langle f|H_n|i\rangle$ vanishes unless $c-r$ is even. Since $r+c=(c-r)+2r$, this is rule (2).

Higher orders bring nothing new. Each term of the Dyson series is a product of anharmonic operators $H_n$ and harmonic evolution operators. The latter conserve $N_F$, and the former change it by even integers. The product changes it by an even integer too, so a chain of cubic processes through intermediate states cannot produce a forbidden process.

### The allowed couplings do not all vanish

Rule (2) forbids; a model that obeys (1) shows that the permitted couplings can differ from zero. Take an isotropic elastic sheet with in-plane displacement $\mathbf u(x,y)$, height $h(x,y)$, Lamé coefficients $\lambda,\mu$, bending rigidity $\kappa_b$ and areal mass density $\rho$. Its energy density is

$$\frac{\kappa_b}2(\nabla^2h)^2+\frac\lambda2(\varepsilon_{ii})^2+\mu\,\varepsilon_{ij}\varepsilon_{ij},\qquad \varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i+\partial_ih\,\partial_jh),$$

with repeated indices summed over $x,y$. Write $e_{ij}=\frac12(\partial_iu_j+\partial_ju_i)$. The cubic and quartic parts are

$$\mathcal E_3=\frac\lambda2(\nabla\cdot\mathbf u)|\nabla h|^2+\mu\,e_{ij}\,\partial_ih\,\partial_jh,\qquad \mathcal E_4=\frac{\lambda+2\mu}8|\nabla h|^4.\tag{7}$$

Both contain even powers of $h$, as required. The quadratic part gives $\omega=c_LQ$ and $\omega=c_TQ$ for LA and TA waves, and $\omega=\alpha q^2$ for ZA waves, with

$$c_L=\sqrt{(\lambda+2\mu)/\rho},\qquad c_T=\sqrt{\mu/\rho},\qquad \alpha=\sqrt{\kappa_b/\rho}.$$

Consider ZA$(\mathbf q_1)$ + ZA$(\mathbf q_2)$ → LA or TA$(\mathbf Q)$ with $\mathbf Q=(Q,0)$ and

$$\mathbf q_1=(Q/2+k_x,\;k_y),\qquad \mathbf q_2=(Q/2-k_x,\;-k_y).$$

Quasi-momentum is conserved by construction. Since $q_1^2+q_2^2=Q^2/2+2k^2$, with $k^2=k_x^2+k_y^2$, energy conservation for sound speed $v$ requires

$$k^2=\frac{vQ}{2\alpha}-\frac{Q^2}4,\tag{8}$$

which has solutions with $k>0$ for $0<Q<2v/\alpha$.

To read off the couplings, insert $h=h_1e^{i\mathbf q_1\cdot\mathbf r}+h_2e^{i\mathbf q_2\cdot\mathbf r}$ and an in-plane wave of amplitude $U$ proportional to $e^{-i\mathbf Q\cdot\mathbf r}$. The factors multiplying $h_1h_2U$ in $\mathcal E_3$ are

$$g_{LA}=iQ\left[\lambda\left(\tfrac{Q^2}4-k^2\right)+2\mu\left(\tfrac{Q^2}4-k_x^2\right)\right],\qquad g_{TA}=-2i\mu Qk_xk_y.\tag{9}$$

For collinear waves, $k_y=0$, the first factor with (8) becomes $\frac i2(\lambda+2\mu)Q^2(Q-c_L/\alpha)$, which is nonzero for $Q\ne c_L/\alpha$. The second is nonzero whenever $k_x$ and $k_y$ both are. Both processes therefore have nonzero couplings at points that conserve energy and quasi-momentum.

As a numerical case, take a model sheet with assumed values $c_L=$ 20000 m/s, $c_T=$ 12000 m/s and $\alpha=$ 5 × 10⁻⁷ m²/s, and an in-plane phonon with $Q=$ 0.2 nm⁻¹. For LA and collinear waves, (8) gives $q_{1x}=$ 2.10 nm⁻¹ and $q_{2x}=$ −1.90 nm⁻¹; the angular frequency of the LA phonon is 4.00 × 10¹² s⁻¹. For TA, the choice $k_x=k_y$ gives $k_x=$ 1.09 nm⁻¹.

For four ZA phonons, let $\mathbf q$ and $-\mathbf q$ scatter into $\mathbf k$ and $-\mathbf k$ with $|\mathbf k|=|\mathbf q|$, at an angle $\theta$ between $\mathbf k$ and $\mathbf q$. Energy and quasi-momentum are conserved. The factor multiplying the four wave amplitudes in $\mathcal E_4$ is

$$(\lambda+2\mu)\,q^4(1+2\cos^2\theta),\tag{10}$$

which is positive for $\lambda+2\mu>0$. The direct quartic coupling of four ZA phonons is thus nonzero.

## Second derivation: a conserved reflection parity

### The reflection operator

This route treats the full Hamiltonian and does not expand $V$ beyond the harmonic part that defines the phonons. Let $\Sigma$ act on nuclear wave functions by

$$(\Sigma\psi)(\{u_x,u_y,u_z\})=\psi(\{u_x,u_y,-u_z\}).$$

Then $\Sigma^2=1$ and $\Sigma^\dagger=\Sigma$, so $\Sigma$ is unitary with eigenvalues $\pm1$. It reverses every $u_{\ell z}$ and every momentum $p_{\ell z}$, and leaves the in-plane variables as they are. The kinetic energy $\sum_{\ell\alpha}p_{\ell\alpha}^2/2M_\ell$ is quadratic in each momentum and does not change. The potential does not change by (1). Hence

$$[\Sigma,H]=0.\tag{11}$$

### The parity of a phonon state

Let $V^{(2)}$ be the harmonic part of the potential. Because the flat sheet is stationary,

$$V^{(2)}(u)=\lim_{s\to0}\frac{V(su)-V(0)}{s^2}.$$

Let $S$ be the matrix that reverses the $z$ components of a displacement pattern. The limit inherits (1), so $V^{(2)}(Su)=V^{(2)}(u)$. The dynamical matrix consequently commutes with $S$, and its eigenvectors can be chosen with $S=+1$ or $S=-1$, also where frequencies coincide. A pattern with $S=-1$ has $z$ components alone and is flexural. A pattern with $S=+1$ lies in the plane. Two $z$ displacements per cell give two flexural branches, and the other four are in-plane.

Conjugation with $\Sigma$ reverses the normal coordinate and momentum of a flexural mode and leaves those of an in-plane mode unchanged. The same holds for the ladder operators, which are linear in them:

$$\Sigma a^\dagger_\nu\Sigma=\sigma_\nu a^\dagger_\nu,\qquad \sigma_\nu=\begin{cases}-1&\text{flexural}\\+1&\text{in-plane.}\end{cases}$$

The harmonic ground state is a Gaussian whose exponent is quadratic in the normal coordinates. No term of that exponent mixes the two kinds of mode, so the state is even: $\Sigma|0\rangle=|0\rangle$. The uniform translations are taken at zero total momentum, where the wave function does not depend on them. A number state arises from $|0\rangle$ by creation operators, and each flexural one contributes a factor $-1$. Therefore

$$\Sigma|\{n_\nu\}\rangle=(-1)^{N_F}|\{n_\nu\}\rangle.\tag{12}$$

### The selection rule

Let $|i\rangle$ and $|f\rangle$ be number states with $N_F^i$ and $N_F^f$ flexural phonons. By (11), the evolution operator commutes with $\Sigma$. Inserting $\Sigma$ on both sides and using (12),

$$\langle f|e^{-iHt/\hbar}|i\rangle=\langle f|\Sigma\,e^{-iHt/\hbar}\,\Sigma|i\rangle=(-1)^{N_F^f+N_F^i}\langle f|e^{-iHt/\hbar}|i\rangle.\tag{13}$$

The amplitude vanishes at every time $t$ unless $N_F^f$ and $N_F^i$ have the same parity. With $N_F^f-N_F^i=c-r$, this is again rule (2). The strength of the anharmonicity does not enter.

### Parity permits the even processes

A small model shows that conservation of $\Sigma$ leaves room for the allowed transitions. Let $a_1,a_2$ belong to two ZA modes and $b$ to an LA or TA mode whose energy equals the sum of theirs. Assume the coupling

$$H_c=\hbar g\,(b^\dagger a_1a_2+a_2^\dagger a_1^\dagger b),\qquad g>0.$$

It contains two flexural operators in each term and commutes with $\Sigma$. Acting on the state with one phonon in each ZA mode, it leads to the state with one in-plane phonon, and acting on the latter it leads back. In this two-state space the harmonic energy is a constant and $H_c$ has off-diagonal elements $\hbar g$. The transition probability is

$$P_{ZA+ZA\to LA/TA}(t)=\sin^2(gt).\tag{14}$$

It reaches 1 at $t=\pi/(2g)$. Replacing $b^\dagger$ by $a_3^\dagger a_4^\dagger$, for two further ZA modes with the same total energy, gives the same two-state problem and the same probability for ZA + ZA → ZA + ZA. A coupling $b'^\dagger a_1b$ for ZA + LA → TA changes sign under $\Sigma$, and so does $a_3^\dagger a_1a_2$ for ZA + ZA → ZA. Equation (11) excludes both from $H$.

## A consequence for three-phonon scattering

Assign a branch to each of the three phonons of a cubic coupling, which gives $6^3=$ 216 ordered assignments. An even number of flexural members occurs in

$$\sum_{m\ \text{even}}\binom3m2^m4^{3-m}=\frac{6^3+2^3}2$$

of them, that is, in 112. If one phonon is fixed as ZA, the other two must consist of one flexural and one in-plane phonon. This leaves $2\cdot2\cdot4=$ 16 of the 36 ordered branch pairs. These numbers count branch assignments, not scattering rates.

## What each route assumes

**Common premises.** Both routes use the invariance (1), a stationary and harmonically stable flat reference, and motion on one potential energy surface. Neither proof of the rule needs translational symmetry: the parity argument works with any normal modes of a flat sheet. Different masses on different sites leave the kinetic energy invariant, so mass disorder in a flat sheet preserves the rule. A uniform in-plane strain preserves it too, as long as the strained flat sheet remains stationary in $z$ and stable.

**First route.** The potential must have derivatives up to the order of the couplings considered. The transition amplitude is taken order by order in the anharmonic terms. In return, the route names the force constants that vanish and, once a potential is given, supplies the sizes of those that remain.

**Second route.** The potential needs a harmonic part at the flat reference to define the phonons, and $H$ must generate a unitary evolution. No series in the anharmonic coupling is used. The initial and final states are harmonic number states. The route supplies no coupling strengths without a further model.

**Loss of the common symmetry.** Suppose a one-sided support adds a potential $\sum_\ell\phi(u_{\ell z})$ with $\phi'(0)=0$ and $\phi'''(0)\neq0$. The force constant $\Phi_{zzz}(\ell\ell\ell)$ then gains $\phi'''(0)$, and (4) no longer removes three-flexural couplings.

A static ripple acts in a similar way. Let the elastic sheet vary along $x$ alone, with static slope $s(x)$, and replace $\partial_xh$ by $s+\partial_xh$ in (7). Among the new terms are

$$(\lambda+2\mu)\,s\,\partial_xu_x\,\partial_xh\qquad\text{and}\qquad\frac{\lambda+2\mu}2\,s\,(\partial_xh)^3.$$

The first mixes in-plane and flexural motion at harmonic order, and the second couples three flexural displacements.

**Layers with atoms off the mirror plane.** If reflection carries atom $\ell$ to a different atom $\bar\ell$, the argument for (4) gives

$$\Phi_{\alpha_1\ldots\alpha_n}(\bar\ell_1\ldots\bar\ell_n)=(-1)^m\Phi_{\alpha_1\ldots\alpha_n}(\ell_1\ldots\ell_n).$$

This relates two force constants and need not make either vanish. The second route still applies when $S$ also exchanges the mirror partners: the parity of the number of phonons in modes with $S=-1$ is conserved. Such modes may then contain in-plane displacements, so the count refers to reflection-odd modes rather than to motion along $z$.